# Time-Reversal Symmetry and the Localization Length of Spinless Wires: a numerical check

```python
"""Localization length of a spinless N-channel wire with and without
time-reversal symmetry (TRS).
Result under test: xi = (N+1) l with TRS (beta=1), xi = 2 N l without (beta=2),
where <ln T1> has slope -2/xi in L for a long wire (a constant offset remains),
T1 is the largest transmission eigenvalue, and a thin slice of length d has reflection matrix r with tr(r r^dagger) = N d/l.
All decay rates: gamma_n = (1+beta(n-1)) / ((beta N+2-beta) l), xi = 1/gamma_1.
Lattice strips use hopping 1 along the wire, lengths in sites, energies in
units of that hopping, flux = Peierls phase per plaquette in radians.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

rng = np.random.default_rng(12)


def complex_normal(shape):
    return (rng.normal(size=shape) + 1j * rng.normal(size=shape)) / np.sqrt(2)


# ---- Direction averages of one reflection element, for a fixed slice ----
N_dir = 5
g = complex_normal((N_dir, N_dir))
r_slice = g + g.T                      # a slice with TRS: symmetric r
u = complex_normal((200000, N_dir))
v = complex_normal((200000, N_dir))
u /= np.linalg.norm(u, axis=1)[:, None]
v /= np.linalg.norm(v, axis=1)[:, None]
total = np.sum(abs(r_slice) ** 2)
ru = u @ r_slice.T
own = np.mean(abs(np.sum(u * ru, axis=1)) ** 2) * N_dir / total
other = np.mean(abs(np.sum(v * ru, axis=1)) ** 2) * N_dir / total
assert abs(own / (2 / (N_dir + 1)) - 1) < 0.03
assert abs(other / (1 / N_dir) - 1) < 0.03
print("Direction averages, N=5, in units of d/l")
print(f" into own time-reverse: {own:.4f} (formula {2/(N_dir+1):.4f})")
print(f" into unrelated wave:   {other:.4f} (formula {1/N_dir:.4f})")

# ---- Drift of ln T_n: exact composition against perturbation formula ----
T = np.array([0.02, 0.15, 0.60])
root_T, root_R = np.sqrt(T), np.sqrt(1 - T)
thin = 1e-4                            # slice length d/l
print("Drift of ln T_n per l, for T = 0.60, 0.15, 0.02")
for beta in (1, 2):
    n = len(T)
    s_off = thin / (n + 2 - beta)
    s_diag = s_off * (3 - beta)
    rho = np.sqrt(s_off) * complex_normal((20000, n, n))
    if beta == 1:
        rho = (rho + rho.transpose(0, 2, 1)) / np.sqrt(2)
    measured = np.zeros(n)
    for phase in (1, 1j, -1, -1j):     # uniform phase average, low noise
        p = phase * rho
        a = np.linalg.inv(np.eye(n) + root_R[:, None] * p)
        loss = np.eye(n) - p.conj().transpose(0, 2, 1) @ p
        h = a.conj().transpose(0, 2, 1) @ loss @ a
        h = root_T[:, None] * h * root_T
        measured += np.mean(np.log(np.linalg.eigvalsh(h) / T), axis=0) / 4
    formula = np.array([-s_diag + 2 * s_off * sum(
        T[m] * (1 - T[k]) / (T[k] - T[m]) for m in range(n) if m != k)
        for k in range(n)])
    assert np.all(abs(measured / formula - 1) < 0.05)
    print(f" beta={beta} composed:", np.round(measured[::-1] / thin, 3))
    print(f" beta={beta} formula: ", np.round(formula[::-1] / thin, 3))

# ---- Decay rates of a long chain of isotropic scatterers ----
R_slice = 0.05                         # reflection probability per slice
slices_per_l = -1 / np.log(1 - R_slice)
ch, sh = 1 / np.sqrt(1 - R_slice), np.sqrt(R_slice / (1 - R_slice))


def isotropic_rates(N, beta, walkers=200, burn=600, steps=2400, every=20):
    q, r = np.linalg.qr(complex_normal((3000, N, N)))
    d = np.diagonal(r, axis1=1, axis2=2)
    pool = q * (d / abs(d))[:, None, :]          # Haar-random unitaries
    frame, _ = np.linalg.qr(complex_normal((walkers, 2 * N, N)))
    right, left = frame[:, :N], frame[:, N:]
    logs = np.zeros(N)
    for k in range(burn + steps):
        mix = pool[rng.integers(3000, size=walkers)]
        if beta == 1:
            mix_left = mix.conj()
        else:
            mix_left = pool[rng.integers(3000, size=walkers)]
        x, y = mix @ right, mix_left @ left
        right, left = ch * x + sh * y, sh * x + ch * y
        if (k + 1) % every == 0:
            q, r = np.linalg.qr(np.concatenate([right, left], axis=1))
            right, left = q[:, :N], q[:, N:]
            if k >= burn:
                diag = np.diagonal(r, axis1=1, axis2=2)
                logs += np.mean(np.log(abs(diag)), axis=0)
    return logs[::-1] / steps * slices_per_l     # slowest first, unit 1/l


print(f"Isotropic chain, reflection per slice {R_slice}: xi/l")
for N in (1, 2, 5):
    xi_iso = []
    for beta in (1, 2):
        rates = isotropic_rates(N, beta)
        order = np.arange(N)
        expected = (1 + beta * order) / (beta * N + 2 - beta)
        assert np.all(abs(rates / expected - 1) < 0.09), (N, beta, rates)
        xi_iso.append(1 / rates[0])
    print(f" N={N}: TRS {xi_iso[0]:.2f} (formula {N+1}),"
          f" no TRS {xi_iso[1]:.2f} (formula {2*N})")


# ---- Microscopic test: disordered lattice strip in a uniform field ----
def strip_length(rows, hop, energy, disorder, flux, burn, steps, every):
    """Localization length in sites and its relative standard error."""
    local = np.random.default_rng(77)            # same disorder at each flux
    walkers = 200
    y = np.arange(rows) - (rows - 1) / 2
    back = np.exp(-1j * flux * y)[:, None]
    start = local.normal(size=(walkers, 2 * rows, rows)) + 0j
    frame, _ = np.linalg.qr(start)
    cur, prev = frame[:, :rows], frame[:, rows:]
    logs = np.zeros(walkers)
    for k in range(burn + steps):
        site = disorder * (local.random((walkers, rows, 1)) - 0.5)
        h = (energy - site) * cur
        h[:, 1:] -= hop * cur[:, :-1]
        h[:, :-1] -= hop * cur[:, 1:]
        cur, prev = back * (h - back * prev), cur
        if (k + 1) % every == 0:
            q, r = np.linalg.qr(np.concatenate([cur, prev], axis=1))
            cur, prev = q[:, :rows], q[:, rows:]
            if k >= burn:
                logs += np.log(abs(r[:, -1, -1]))
    rate = logs / steps
    mean = rate.mean()
    return 1 / mean, rate.std(ddof=1) / np.sqrt(walkers) / mean


def born_single_mode(rows, hop, energy, flux):
    """v^2 / overlap of the two counter-moving modes; xi = 2*this/variance."""
    y = np.arange(rows) - (rows - 1) / 2
    across = hop * (np.eye(rows, k=1) + np.eye(rows, k=-1))

    def top(k):
        return np.linalg.eigh(across + np.diag(2 * np.cos(k + flux * y)))

    k = brentq(lambda q: top(q)[0][-1] - energy, 1e-6, 2.5)
    weight = top(k)[1][:, -1] ** 2
    velocity = 2 * np.sum(weight * np.sin(k + flux * y))
    return velocity ** 2 / np.sum(weight * weight[::-1])


rows, flux, weak_flux = 5, 0.06, 0.001
many = dict(rows=rows, hop=0.5, energy=0.3, disorder=1.2,
            burn=1200, steps=4000, every=20)
one = dict(rows=rows, hop=1.0, energy=3.35, disorder=0.7,
           burn=1000, steps=3000, every=10)
modes = 2 * np.cos(np.pi * np.arange(1, rows + 1) / (rows + 1))
open_many = int(np.sum(abs(many["energy"] - many["hop"] * modes) < 2))
open_one = int(np.sum(abs(one["energy"] - one["hop"] * modes) < 2))
assert (open_many, open_one) == (5, 1)
m0, em0 = strip_length(flux=0.0, **many)
mw, emw = strip_length(flux=weak_flux, **many)
mB, emB = strip_length(flux=flux, **many)
s0, es0 = strip_length(flux=0.0, **one)
sB, esB = strip_length(flux=flux, **one)
born0 = born_single_mode(rows, one["hop"], one["energy"], 0.0)
bornB = born_single_mode(rows, one["hop"], one["energy"], flux)
xi_born = 2 * born0 / (one["disorder"] ** 2 / 12)
quanta = (rows - 1) * m0 / (2 * np.pi)
print(f"Lattice strip, {rows} rows; flux {flux} rad per plaquette")
print(f" {open_many} open: xi {m0:.0f} -> {mB:.0f} sites"
      f" (errors {100*em0:.1f}%, {100*emB:.1f}%)")
print(f" ratio {mB/m0:.3f}, isotropic formula {2*rows/(rows+1):.3f}")
print(f" flux quanta in xi*W: {quanta*flux:.2f}")
print(f" weak field, {quanta*weak_flux:.3f} quanta: ratio {mw/m0:.3f}")
print(f" {open_one} open: xi {s0:.0f} -> {sB:.0f} sites"
      f" (errors {100*es0:.1f}%, {100*esB:.1f}%)")
print(f" ratio {sB/s0:.3f}, Born ratio {bornB/born0:.3f};"
      f" Born xi {xi_born:.0f} sites")
assert 1.4 < mB / m0 < 1.95
assert abs(mw / m0 - 1) < 0.1
assert abs(s0 / xi_born - 1) < 0.12
assert abs(sB / s0 - bornB / born0) < 0.08

# ---- Worked example: low-mobility GaAs wire, rough typical parameters ----
width, density, mobility = 100e-9, 6.5e15, 0.5   # m, 1/m^2, m^2/(V s)
mass, g_factor, eps_r, gap_eV = 0.067 * sc.m_e, 0.44, 12.9, 1.4
alpha_so = 0.4e-3 * sc.e * 1e-9                  # spin-orbit, J m
field, temperature, length = 0.3, 0.1, 5e-6      # T, K, m
kF = np.sqrt(2 * np.pi * density)
fermi = (sc.hbar * kF) ** 2 / (2 * mass)
N = int(kF * width / np.pi)
drude = sc.hbar * kF * mobility / sc.e
mfp = np.pi / 2 * drude                          # l estimated from the ohmic conductance
xi0, xiB = (N + 1) * mfp, 2 * N * mfp
cross = sc.h / (sc.e * width * xi0)
states = mass / (2 * np.pi * sc.hbar ** 2)       # per area, one spin
spacing = 1 / (states * width * xiB)
coulomb = sc.e ** 2 / (4 * np.pi * sc.epsilon_0 * eps_r * xiB)
L_so = sc.hbar ** 2 / (2 * mass * alpha_so)
radius = sc.hbar * kF / (sc.e * field)
print(f"GaAs wire: W {width*1e9:.0f} nm, n {density/1e4:.2e} cm^-2,"
      f" mobility {mobility*1e4:.0f} cm2/Vs")
print(f" mass {mass/sc.m_e:.3f} m_e, B {field} T, T {temperature} K")
print(f" kF {kF*1e-9:.4f} 1/nm, E_F {fermi/sc.e*1e3:.1f} meV,"
      f" kF*W/pi {kF*width/np.pi:.2f}, N {N}")
print(f" Drude path {drude*1e9:.1f} nm, l {mfp*1e9:.1f} nm,"
      f" kF*Drude path {kF*drude:.1f}")
print(f" isotropic-formula xi: no field {xi0*1e9:.0f} nm, field {xiB*1e9:.0f} nm,"
      f" ratio {xiB/xi0:.3f}")
print(f" one flux quantum in xi*W at {cross:.4f} T;"
      f" at B: {field/cross:.2f} quanta")
print(f" L {length*1e6:.0f} um: slope term of <ln T1> {-2*length/xi0:.2f} ->"
      f" {-2*length/xiB:.2f}")
print(f" slope factor in typical T1 {np.exp(-2*length/xi0):.2e} ->"
      f" {np.exp(-2*length/xiB):.2e}")

cell, narrow_rows = 1e-9, 19                     # 20 nm hard-wall wire
narrow = (narrow_rows + 1) * cell
energy = 4 - 2 * mass * cell ** 2 * fermi / sc.hbar ** 2
phase = sc.e * field * cell ** 2 / sc.hbar
change = (born_single_mode(narrow_rows, 1.0, energy, phase)
          / born_single_mode(narrow_rows, 1.0, energy, 0.0) - 1)
assert int(kF * narrow / np.pi) == 1 and abs(change) < 0.02
print(f" single-mode wire, W {narrow*1e9:.0f} nm: kF*W/pi"
      f" {kF*narrow/np.pi:.2f}, xi change {100*change:.3f} %")
print("Neglected effects for the 100 nm wire")
print(f" cyclotron radius {radius*1e9:.0f} nm,"
      f" (mobility*B)^2 {(mobility*field)**2:.4f}")
zeeman = g_factor * sc.value("Bohr magneton") * field
print(f" Zeeman {zeeman/sc.e*1e6:.1f} ueV (|g| {g_factor})")
print(f" spin-orbit {alpha_so/sc.e*1e12:.1f} meV nm: length"
      f" {L_so*1e9:.0f} nm, xi*W/length^2 {xiB*width/L_so**2:.3f}")
print(f" kT {sc.k*temperature/sc.e*1e6:.1f} ueV, level spacing in xi"
      f" {spacing/sc.e*1e6:.1f} ueV = {spacing/sc.k:.2f} K")
print(f" Coulomb energy over xi {coulomb/sc.e*1e6:.0f} ueV"
      f" (permittivity {eps_r})")
print(f" nonparabolicity E_F/gap {fermi/sc.e/gap_eV:.4f}"
      f" (gap {gap_eV} eV)")
assert radius > width and field > cross and sc.k * temperature < spacing
print("tests ok")
```

Running it gives:

```
Direction averages, N=5, in units of d/l
 into own time-reverse: 0.3350 (formula 0.3333)
 into unrelated wave:   0.1996 (formula 0.2000)
Drift of ln T_n per l, for T = 0.60, 0.15, 0.02
 beta=1 composed: [-0.433 -1.    -1.571]
 beta=1 formula:  [-0.426 -1.001 -1.572]
 beta=2 composed: [-0.235 -1.003 -1.765]
 beta=2 formula:  [-0.235 -1.002 -1.763]
Isotropic chain, reflection per slice 0.05: xi/l
 N=1: TRS 2.05 (formula 2), no TRS 2.00 (formula 2)
 N=2: TRS 3.16 (formula 3), no TRS 3.93 (formula 4)
 N=5: TRS 5.87 (formula 6), no TRS 9.59 (formula 10)
Lattice strip, 5 rows; flux 0.06 rad per plaquette
 5 open: xi 173 -> 280 sites (errors 1.5%, 1.8%)
 ratio 1.615, isotropic formula 1.667
 flux quanta in xi*W: 6.62
 weak field, 0.110 quanta: ratio 1.024
 1 open: xi 259 -> 267 sites (errors 1.9%, 2.1%)
 ratio 1.028, Born ratio 1.008; Born xi 271 sites
GaAs wire: W 100 nm, n 6.50e+11 cm^-2, mobility 5000 cm2/Vs
 mass 0.067 m_e, B 0.3 T, T 0.1 K
 kF 0.2021 1/nm, E_F 23.2 meV, kF*W/pi 6.43, N 6
 Drude path 66.5 nm, l 104.5 nm, kF*Drude path 13.4
 isotropic-formula xi: no field 731 nm, field 1254 nm, ratio 1.714
 one flux quantum in xi*W at 0.0566 T; at B: 5.30 quanta
 L 5 um: slope term of <ln T1> -13.67 -> -7.98
 slope factor in typical T1 1.15e-06 -> 3.43e-04
 single-mode wire, W 20 nm: kF*W/pi 1.29, xi change -0.021 %
Neglected effects for the 100 nm wire
 cyclotron radius 443 nm, (mobility*B)^2 0.0225
 Zeeman 7.6 ueV (|g| 0.44)
 spin-orbit 0.4 meV nm: length 1422 nm, xi*W/length^2 0.062
 kT 8.6 ueV, level spacing in xi 57.0 ueV = 0.66 K
 Coulomb energy over xi 89 ueV (permittivity 12.9)
 nonparabolicity E_F/gap 0.0166 (gap 1.4 eV)
tests ok
```
